Half-quantum polarization mismatch between LaAlO₃ and SrTiO₃

**1. What symmetry fixes**

Polarization is dipole moment per volume. For a crystal with in-plane cell area S and period c along z = [001], the cell volume is Sc, so a dipole of e times c gives a polarization e/S. This is the natural unit, and I write

P = p e/S,

with e > 0 and p a pure number. The crystals are ideal cubic perovskites ABO₃, insulating and nonmagnetic, at zero macroscopic field. Spin–orbit coupling is left out, so each spin can be counted separately.

Formal polarization counts all nuclei and all electrons. Each electron pair is placed at the centre of its Wannier function, a localized combination of filled states. The choice of which periodic copy belongs to the cell is free. Moving a nucleus of charge Ze to the next copy changes p by Z; moving an electron pair changes it by 2. All such changes are integers, so it is enough to work with p modulo 1.

Inversion reverses every dipole but leaves the crystal unchanged. Therefore

p = −p + n, with n an integer,
2p = n,
p = 0 or 1/2 (modulo 1).

A centrosymmetric crystal may thus have a nonzero formal polarization, because the values …, −1/2, 1/2, 3/2, … map onto themselves under inversion. Symmetry does not say which of the two sets a crystal has. That must come from its charges.

**2. The electrons contribute an integer**

Put the AO plane at z = 0 and the BO₂ plane at z = c/2, with inversion about the A site. At each in-plane wavevector k the crystal is a one-dimensional insulator along z. Let w(k) be the sum of its Wannier centres for one spin, defined modulo c.

Time reversal turns a state at k into its complex conjugate at −k, with the same density, so

w(−k) = w(k) (modulo c).

Inversion gives

w(−k) = −w(k) (modulo c).

Together these give 2w(k) = 0 modulo c, so w(k) is 0 or c/2. Because the gap stays open, w varies continuously with k and cannot jump between these values. Its average w is therefore also 0 or c/2. The two spins contribute

p_el = −2w/c = 0 or −1,

which is an integer either way. Covalent bonding can reshape the Wannier functions, but it cannot produce a half quantum while these symmetries and the gap survive.

**3. The nuclei choose the half quantum**

The A nucleus and one oxygen lie at z = 0 and contribute nothing. The B nucleus and two oxygens lie at c/2:

p_nuc = (Z_B + 2 × 8)/2 = Z_B/2 + 8.

Dropping integers,

p = Z_B/2 (modulo 1).

Titanium has Z = 22, so SrTiO₃ has p = 0. Aluminium has Z = 13, so LaAlO₃ has p = 1/2. Moving the origin to the B site would put Z_A in place of Z_B. The result is the same, because a neutral cell of paired electrons has an even total nuclear charge, which gives Z_A and Z_B equal parity.

The formal ionic picture agrees. LaO and AlO₂ planes carry +e and −e per cell, so the dipole is −ec/2 and p = −1/2. SrO and TiO₂ planes carry zero, so p = 0.

**4. Real layer charges carry no separate weight**

A tight-binding model shows how covalency enters. It has oxygen p orbitals, one s orbital on La, Al and Sr, and five d orbitals on Ti. Its energies are round numbers, not fitted bands. The bulk Berry phases, which give the Wannier centres, yield |p| = 0.5000 for LaAlO₃ and 0.0000 for SrTiO₃.

Summing the electron density on the atoms instead gives layer charges of 1.046 e for LaO and 0.364 e for SrO. The second is far from the formal zero, yet p remains zero. The reason is that the Wannier functions belonging to one plane, taken together, spread equally onto the planes above and below. Single centres may sit slightly off the plane, but only in balanced pairs. The spreading changes the charge assigned to each plane but leaves the mean centre, and hence the dipole, where it was.

**5. From bulk polarization to interface charge**

Let the left crystal end at an interface whose normal n points to the right. Build it from neutral cells containing charges q_j at positions z_j, the last cell being the one at the interface. Averaging over one period turns each repeated charge into a uniform density q_j/(Sc), which ends at z_j + c/2. Measured from a point z₀ deep in the crystal, the charge per area is

Σ q_j (z_j + c/2 − z₀)/(Sc) = Σ q_j z_j/(Sc) = P_left.

The terms in c/2 and z₀ vanish because Σ q_j = 0. A spread-out charge enters through its mean position, since the expression is linear in z_j. The right crystal begins at the interface instead of ending there, so it contributes −P_right.

Nuclei and Wannier functions left over at the interface add a whole number of charges per cell, because an insulator has completely filled bands. Thus

σ = P_left − P_right + m e/S, with m an integer.

Since the bulk values differ by half a quantum,

σ = (integer + 1/2) e/S,

which cannot be zero. The stacking selects the value. For SrTiO₃ on the left, ending in TiO₂, and LaAlO₃ on the right, beginning with LaO, complete cells fill the space with nothing left over:

σ = [0 − (−1/2)] e/S = +e/(2S).

For LaAlO₃ ending in AlO₂ against SrO, the same count gives −e/(2S).

A superlattice of eight cells of each material tests this by direct summation of site charges, without using the Berry phases. The model has no self-consistent field, so both sides are at zero field. It gives +0.50000 and −0.50000 e/S at the two interfaces.

The relation also holds away from the symmetric values. Displacing every Ti by 0.03c breaks inversion and gives SrTiO₃ p = 0.17503 on the 4×4 in-plane mesh used for both calculations; a finer mesh raises this value by 0.0003. The predicted TiO₂/LaO charge is 0.17503 + 0.5 = 0.67503 e/S; the direct sum gives 0.67505 e/S.

**6. What the interface itself can change**

Local chemistry can move charge about within the interface region, but it cannot change σ continuously while the interface remains insulating. Raising the d levels of the interface Ti by 1.5 eV in the model leaves σ at 0.50000 e/S. Pulling one interface d orbital far below the valence bands and filling it with a spin pair adds −2e per cell, and σ becomes −1.50000 e/S. The half remains.

These results assume that the interface keeps the 1×1 in-plane cell. If the repeat unit contains N such cells, the leftover charge can change in steps of e/(NS). One localized electron per two cells supplies −e/(2S), and so does a spin pair per four cells. Either can cancel the half quantum in an insulating interface, the first with unpaired spins. Charged defects can do the same.

**7. Dielectric response reduces the charge but not the mismatch**

Take z from SrTiO₃ (S) to LaAlO₃ (L), with the TiO₂/LaO interface. In linear response, with susceptibilities χ,

P_S = ε₀χ_S E_S,
P_L = −σ + ε₀χ_L E_L.

With no charge beyond that already counted in P, D = ε₀E + P is continuous:

ε₀(1 + χ_S)E_S = ε₀(1 + χ_L)E_L − σ.

Writing ε = ε₀(1 + χ),

ε_L E_L − ε_S E_S = σ.

Both fields cannot vanish. If E_S = 0, then E_L = σ/ε_L, and Gauss's law gives the total interface charge

σ_tot = ε₀(E_L − E_S) = σ/ε_r, with ε_r = ε_L/ε₀.

So the result that the interface charge cannot be zero is strictly a statement about the zero-field charge σ. In linear response the total charge can vanish in one special case, when the two fields are equal:

E_L = E_S = σ/(ε_L − ε_S).

For relative permittivities 25 and 300 and the cell of the next section this is −2.16 MV/cm. The permittivity of SrTiO₃ falls strongly in such a field, so both the number and the case itself belong to the linear model. Equal fields require the induced polarization of SrTiO₃ to exceed that of LaAlO₃ by σ. With a saturating response E = P/(ε₀χ_S) + 4αP³ this excess has a maximum, which falls short of σ once α exceeds about 5×10⁸ J m⁵/C⁴; the equal-field case then does not exist.

**8. A film with rough real parameters**

Consider LaAlO₃ on TiO₂-terminated SrTiO₃, with in-plane constant 0.39 nm, film cell height 0.38 nm and ε_r = 25. The AlO₂ surface carries −σ, and no field is applied to the substrate. The half quantum is

σ = 1.602×10⁻¹⁹ C / [2 × (0.39×10⁻⁹ m)²] = 0.527 C/m² = 52.7 µC/cm²,

or 3.29×10¹⁴ elementary charges per cm². Unscreened, it would produce 22.6 V per cell. Dielectric response divides this by 25:

E = 0.527/(8.854×10⁻¹² × 25) V/m = 23.8 MV/cm,

which is 0.904 V per cell. The total interface charge is then 2.11 µC/cm².

Electrons may lower this field by moving from the surface valence band to the SrTiO₃ conduction band. Let Δ be the energy cost per electron without the field, ν the transferred charge per area, π the size of the induced polarization and d the film thickness. With ε₀E = σ − ν − π, the energy per area is

U = d[(σ − ν − π)²/(2ε₀) + π²/(2ε₀χ_L)] + νΔ/e.

Setting ∂U/∂π = 0 gives π = χ_L ε₀E, hence ε₀ε_r E = σ − ν. The other derivative is

∂U/∂ν = −Ed + Δ/e.

Transfer starts when this reaches zero at ν = 0:

d_c = ε₀ε_r Δ/(eσ).

For thicker films E = Δ/(ed), and substitution gives

ν = σ − ε₀ε_r Δ/(ed) = σ(1 − d_c/d).

With Δ = 3.2 eV, the rough SrTiO₃ gap with aligned valence bands, d_c = 3.2 V/(2.379 V/nm) = 1.345 nm, or 3.54 cells. The first whole-cell film above threshold has four. At ten cells the transferred density is 3.29×10¹⁴ × (1 − 0.354) = 2.12×10¹⁴ cm⁻², and the field has fallen to 8.42 MV/cm.

**9. Weighing what the film model omits**

The threshold is proportional to both ε_r and Δ, so equal relative errors in the two matter equally. With the rest fixed, ε_r = 20 gives 2.83 cells and ε_r = 30 gives 4.25. A change of 0.3 eV in Δ moves the threshold by 0.33 cells.

Linear response is itself strained. Taking an electronic permittivity of 4, the ions supply the fraction (25 − 4)/25 = 0.84 of σ. If cations of formal charge 6e per cell move against the oxygens, the displacement is

u = 0.84 × (e/2) × c/(6e) = 0.07c = 0.027 nm,

or 14% of the half-cell height. Anharmonic forces may therefore alter ε_r appreciably.

The field before transfer is 4.8 times a rough breakdown field of 5 MV/cm. Tunnelling between the bands inside LaAlO₃, with a 5.6 eV gap, needs 5.6 V/(2.379 V/nm) = 2.35 nm, more than the 1.52 nm of a four-cell film. Tunnelling across that film is still fast: for a mass of half the electron mass the estimated transmission is 2.5×10⁻⁵, and an attempt rate of 10¹⁴ s⁻¹ gives about 0.4 ns. At four cells, then, slow tunnelling should not hold up the transfer within this one-dimensional estimate. The estimate ignores in-plane momentum: the oxygen valence top of such oxides generally lies at the zone boundary and the Ti conduction bottom at Γ, so a phonon, a defect or a larger cell may be needed, which can lengthen the time. At fixed voltage the time grows exponentially with thickness: with the same 3.2 V across ten cells, the estimate is about 3 ms for this mass and about three minutes for the full electron mass. These times describe the final approach to equilibrium. At the field before transfer the barrier is only d_c = 1.345 nm wide for any thickness above threshold, and the same estimate gives about 0.1 ns for the half mass. The ten-cell density above is an equilibrium value, whose last part tunnelling alone may reach slowly.

Thermal carriers weigh little. At three cells the remaining gap is 0.49 eV, and at 300 K the estimated density is 9×10⁸ cm⁻², against 3.29×10¹⁴ cm⁻² needed for compensation. Band filling weighs more: placing the ten-cell density in one band of free-electron mass costs 0.51 eV at the Fermi level, 16% of Δ. Adding this cost to Δ and solving for ν lowers the ten-cell density by 8%, to 1.95×10¹⁴ cm⁻².

The permittivities, gaps and lattice constants are near typical values, and real films of this kind do begin to conduct at roughly four cells. That agreement does not identify the mechanism. Measured mobile densities are often nearer 10¹³ cm⁻², roughly twenty times below the ten-cell result. Real samples break the assumption of a defect-free film. One surface oxygen vacancy per four cells, giving two electrons to the interface, supplies e/2 per cell and could remove the whole 23.8 MV/cm. Real LaAlO₃ also has octahedral rotations that enlarge its in-plane cell. If they develop from the cubic crystal with inversion and the gap preserved, p followed along that path stays at its half-integer value, but in the doubled cell the quantum is e/(2S), so p is defined only modulo 1/2 and the allowed set includes 0. Correspondingly the in-plane cell, now twice as large, permits one of the compensating orders of section 6: one localized, unpaired electron per two cubic cells. The polarization mismatch supplies the electrostatic cost; the energies of the competing responses decide how it is paid. The values used here are listed in the numerical output below.

Calculated quantities

```
LaAlO3 formal P modulo e/S: 0.5000 e/S
SrTiO3 formal P modulo e/S: 0.0000 e/S
Model gap LaAlO3: 7.22 eV
Model gap SrTiO3: 4.25 eV
Model superlattice gap: 4.27 eV
Model LaO layer charge: 1.046 e per cell
Model SrO layer charge: 0.364 e per cell
TiO2/LaO interface charge: 0.50000 e/S
AlO2/SrO interface charge: -0.50000 e/S
Ti displacement in polar test: 0.030 c
Polar SrTiO3 P modulo e/S: 0.17503 e/S
Polar-test TiO2/LaO charge: 0.67505 e/S
Charge after interface Ti level shift: 0.50000 e/S
Charge after filling a paired band: -1.50000 e/S
Input in-plane lattice constant: 0.390 nm
Input LaAlO3 cell height: 0.380 nm
Input LaAlO3 relative permittivity: 25 (no unit)
Input SrTiO3 relative permittivity: 300 (no unit)
Input transfer barrier: 3.20 eV
Half quantum: 52.67 uC/cm2
Half-quantum carrier density: 3.287e+14 cm^-2
Unscreened voltage per cell: 22.60 V
Screened LaAlO3 field: 23.79 MV/cm
Total charge after screening: 2.11 uC/cm2
Screened voltage per cell: 0.904 V
Critical thickness: 1.345 nm
Critical thickness in cells: 3.54 cells
First whole-cell film above threshold: 4 cells
Transferred density in 10-cell film: 2.124e+14 cm^-2
Field in 10-cell film: 8.42 MV/cm
Equal field for zero total charge: -2.16 MV/cm
Threshold for permittivity 20: 2.83 cells
Threshold for permittivity 30: 4.25 cells
Threshold change for 0.3 eV offset: 0.33 cells
Input rough breakdown field: 5.0 MV/cm
Field over breakdown field: 4.76 (no unit)
Input LaAlO3 gap: 5.60 eV
Interior Zener length: 2.35 nm
Input tunnelling mass: 0.50 electron masses
Threshold-film transmission: 2.55e-05 (no unit)
Input attempt rate: 1.0e+14 s^-1
Rough tunnelling time: 3.93e-10 s
Input temperature: 300 K
Input carrier mass: 1.00 electron masses
Residual gap of 3-cell film: 0.488 eV
Thermal density in 3-cell film: 8.68e+08 cm^-2
One-band filling energy at 10 cells: 0.508 eV
Input electronic permittivity: 4.0 (no unit)
Estimated ionic displacement: 0.0266 nm
Displacement over half cell: 0.140 (no unit)
```
